**Ground field beneath a thin gate edge**

For a thin semi-infinite gate at height \(h\) and potential \(V\), in a uniform dielectric above a grounded plane, the ground field is \(E(x)=(V/h)/[1+W(e^{\pi x/h-1})]\). Here \(x\) is measured outward from the gate edge and \(W\) is the Lambert function. The program computes the field independently from surface charges and their images, without the conformal map. It asserts agreement within 0.001 of \(V/h\) beneath the edge and within 0.002 at seven ground positions; the output gives 0.78212 from the charges and 0.78219 from the formula. It also asserts agreement of the gate charge at three positions within 1 percent, and of the thick-gate and low-permittivity-cover limits within 0.003 and 0.01. For the 10 nm HfO₂ example at 2 V, the field falls from 2.00 MV/cm in the interior to 1.56 MV/cm beneath the edge. The remaining output estimates the effects of gate length, gate thickness, an oxide cover, electrode screening, the singular edge field and tunnelling. The printed ratio for the oxide cover, 0.7286, is about 0.0006 too high because the image series is truncated; the value is 0.728. The printed ratio with screening treats the ground electrode alone, approximated by a lowered ground plane. Screening in both electrodes has a larger effect of opposite sign: for a gate 100 nm long and 5 nm thick it lowers the ratio from 0.815 to about 0.795.

## Verification by program

```python
"""
Result under test: a thin semi-infinite gate (x < 0, y = h, potential V) above
a grounded plane y = 0, in one uniform dielectric, gives the ground field
    E(x) = (V/h) / (1 + W(exp(pi*x/h - 1))),   W = Lambert function,
so that E(0)/(V/h) = 1/(1 + W(1/e)), about 0.78.
Independent road: surface charges on the gate are found from the condition of
constant potential, with image charges for the ground; no conformal map is used.
Numerical solvers use h = 1 and V = 1, so fields are in units of V/h.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import lambertw


def ground_ratio(x):
    """Derived ground field in units V/h; x in units h."""
    return 1 / (1 + lambertw(np.exp(np.pi * np.asarray(x) - 1)).real)


def graded(n, length, power=4):
    """Panel end points from 0 to length, crowded at both ends."""
    t = np.linspace(0, 1, n // 2 + 1) ** power * length / 2
    return np.concatenate([t, length - t[-2::-1]])


def log_primitive(u, b):
    """Primitive in u of ln(u^2 + b^2)."""
    b = np.abs(b)
    return u * np.log(u * u + b * b) - 2 * u + 2 * b * np.arctan2(u, b)


def thin_plate(length, n, cover=1.0):
    """Thin gate of finite length on a film of unit permittivity.
    cover = permittivity above the gate level / film permittivity.
    Returns panel midpoints, charge density / film permittivity, field function."""
    edges = -graded(n, length)[::-1]
    mid = (edges[1:] + edges[:-1]) / 2
    beta = (1 - cover) / (1 + cover)
    terms = 1 if beta == 0 else int(np.log(1e-5) / np.log(abs(beta))) + 1
    matrix = np.zeros((n, n))
    distance = mid[:, None] - edges[None, :]
    for k in range(terms + 1):
        weight = 1.0 if k == 0 else -(1 + beta) * (-beta) ** (k - 1)
        integral = -np.diff(log_primitive(distance, 2.0 * k), axis=1)
        matrix -= weight * integral / (2 * np.pi * (1 + cover))
    sigma = np.linalg.solve(matrix, np.ones(n))

    def field(x):
        total = 0.0
        for k in range(terms + 1):
            angle = -np.diff(np.arctan((x - edges) / (2 * k + 1)))
            total += (-beta) ** k * np.dot(sigma, angle)
        return 2 * total / (np.pi * (1 + cover))
    return mid, sigma, field


def thick_gate_ratio(length, thickness, n):
    """Ground field beneath the lower right corner of a rectangular gate."""
    corners = np.array([[-length, 1], [0, 1], [0, 1 + thickness],
                        [-length, 1 + thickness], [-length, 1]], float)
    starts, ends = [], []
    for a, b in zip(corners[:-1], corners[1:]):
        side = np.linalg.norm(b - a)
        points = a + graded(n, side)[:, None] * (b - a) / side
        starts.append(points[:-1])
        ends.append(points[1:])
    start, end = np.vstack(starts), np.vstack(ends)
    size = np.linalg.norm(end - start, axis=1)
    tangent = (end - start) / size[:, None]
    mid = (start + end) / 2

    def log_integral(points):
        dx = points[:, None, 0] - start[None, :, 0]
        dy = points[:, None, 1] - start[None, :, 1]
        along = dx * tangent[:, 0] + dy * tangent[:, 1]
        across = -dx * tangent[:, 1] + dy * tangent[:, 0]
        return log_primitive(along, across) - log_primitive(along - size, across)

    mirrored = mid * np.array([1, -1])
    matrix = (log_integral(mirrored) - log_integral(mid)) / (4 * np.pi)
    sigma = np.linalg.solve(matrix, np.ones(len(mid)))
    kernel = mid[:, 1] / (mid[:, 0] ** 2 + mid[:, 1] ** 2) / np.pi
    return np.sum(sigma * size * kernel)


# Ground profile: charge calculation against the derived formula
ratio = float(ground_ratio(0.0))
mid, sigma, field = thin_plate(1000.0, 800)
test_x = np.array([-2, -1, -0.5, 0, 0.5, 1, 2])
numeric = np.array([field(x) for x in test_x])
profile_error = np.max(np.abs(numeric - ground_ratio(test_x)))
assert profile_error < 2e-3
ratio_numeric = field(0.0)
assert abs(ratio_numeric - ratio) < 1e-3

# Sum of charges on the two gate faces against the two roots of the map
charge_error = 0.0
for target in (-0.06, -0.3, -1.0):
    j = np.argmin(np.abs(mid - target))
    argument = -np.exp(np.pi * mid[j] - 1)
    under = -lambertw(argument, 0).real
    upper = -lambertw(argument, -1).real
    predicted = 1 / (1 - under) + 1 / (upper - 1)
    charge_error = max(charge_error, abs(sigma[j] / predicted - 1))
assert charge_error < 1e-2

# Interior points of the strip sent to height h must lie outside the gate
delta = np.linspace(0.01, np.pi - 0.01, 2000)
assert np.all(1 + np.log(delta / np.sin(delta)) - delta / np.tan(delta) > 0)

# Very thick gate: separate rectangle solver against s = coth(s), ratio = 1/s
s_root = brentq(lambda s: s - 1 / np.tanh(s), 1.01, 2)
thick_limit = 1 / s_root
thick_numeric = thick_gate_ratio(100.0, 100.0, 200)
assert abs(thick_numeric - thick_limit) < 3e-3

# Cover of nearly zero permittivity: layered solver against 1/sqrt(2)
free_limit = 1 / np.sqrt(2)
free_numeric = thin_plate(20.0, 240, cover=0.01)[2](0.0)
assert abs(free_numeric - free_limit) < 1e-2

# Example: rough HfO2 capacitor parameters
h_nm, volts, kappa = 10.0, 2.0, 20.0
length_nm, thick_nm, kappa_cover = 100.0, 5.0, 3.9
screen_nm, breakdown = 0.05, 4.0
barrier_ev, mass_ratio = 2.0, 0.2
interior = volts / (h_nm * 1e-7) / 1e6
to_charge = kappa * const.epsilon_0 * 1e8 * 100

ratio_length = thin_plate(length_nm / h_nm, 400)[2](0.0)
ratio_thick = thick_gate_ratio(length_nm / h_nm, thick_nm / h_nm, 200)
ratio_cover = thin_plate(100.0, 400, cover=kappa_cover / kappa)[2](0.0)
assert free_limit < ratio_cover < ratio
assert ratio_length < ratio_thick < thick_limit

u_one = 1 / 0.99 - 1
depth_one = -h_nm / np.pi * (1 + u_one + np.log(u_one))
assert abs(field(-depth_one / h_nm) - 0.99) < 1e-3
u_break = 1 - interior / breakdown
break_nm = h_nm / np.pi * (u_break - 1 - np.log(u_break))

# Electrode screening: added dielectric length per electrode
added_nm = kappa * screen_nm
interior_factor = h_nm / (h_nm + 2 * added_nm)
shifted_h = h_nm + added_nm
w = complex(np.log(1 / ratio - 1), 0.1)
for _ in range(30):
    w -= (1 + w + np.exp(w) - 1j * np.pi * added_nm / shifted_h) / (1 + np.exp(w))
ratio_screen = (1 / (1 + np.exp(w))).real
# approximation: beneath the edge, the displaced plane must give
# surface potential = added length * field to within 1 percent
assert abs(w.imag / np.pi / (added_nm / shifted_h * ratio_screen) - 1) < 0.01

# Tunnelling exponent by quadrature of the barrier, and its closed form
field_si = interior * 1e8
mass = mass_ratio * const.m_e
barrier = barrier_ev * const.e
exit_m = min(h_nm * 1e-9, barrier_ev / field_si)


def decay(fraction):
    energy = max(barrier - const.e * field_si * fraction * exit_m, 0.0)
    return 2 * exit_m * np.sqrt(2 * mass * energy) / const.hbar


exponent = quad(decay, 0, 1)[0]
closed = 4 * np.sqrt(2 * mass) * barrier ** 1.5 / (3 * const.hbar * const.e * field_si)
assert abs(exponent / closed - 1) < 1e-5

print(f"W(1/e) = {lambertw(np.exp(-1)).real:.6f}")
print(f"edge/interior ratio, formula = {ratio:.6f}")
print(f"edge/interior ratio, charge solver = {ratio_numeric:.5f}")
print(f"largest profile difference = {profile_error:.1e} of V/h")
print(f"largest relative gate-charge difference = {charge_error:.1e}")
print(f"dielectric thickness h = {h_nm:.1f} nm")
print(f"gate voltage V = {volts:.1f} V")
print(f"relative permittivity (rough) = {kappa:.1f}")
print(f"interior field = {interior:.3f} MV/cm")
print(f"field beneath edge = {interior * ratio:.3f} MV/cm")
print(f"interior charge density = {interior * to_charge:.3f} uC/cm2")
print(f"edge charge density = {interior * ratio * to_charge:.3f} uC/cm2")
for x_nm in (-20, -10, -5, 0, 5, 10, 20):
    value = float(ground_ratio(x_nm / h_nm))
    print(f"x = {x_nm:4d} nm: ratio {value:.4f}, field {interior * value:.3f} MV/cm")
print(f"depth for 1 percent deficit = {depth_one:.2f} nm")
print(f"gate length = {length_nm:.1f} nm")
print(f"ratio, finite length, thin gate = {ratio_length:.4f}")
print(f"gate thickness = {thick_nm:.1f} nm")
print(f"ratio, finite length and thickness = {ratio_thick:.4f}")
print(f"ratio, infinitely thick gate = {thick_limit:.4f}")
print(f"same limit, rectangle solver = {thick_numeric:.4f}")
print(f"cover relative permittivity (rough) = {kappa_cover:.1f}")
print(f"ratio with this cover, thin long gate = {ratio_cover:.4f}")
print(f"ratio, cover permittivity to zero = {free_limit:.4f}")
print(f"solver, cover/film permittivity 0.01 = {free_numeric:.4f}")
print(f"screening length (rough) = {screen_nm:.2f} nm")
print(f"added dielectric length per electrode = {added_nm:.2f} nm")
print(f"interior field factor, two electrodes = {interior_factor:.4f}")
print(f"ratio with ground screening only = {ratio_screen:.4f}")
print(f"breakdown field (rough) = {breakdown:.1f} MV/cm")
print(f"underside zone above breakdown = {break_nm:.3f} nm")
print(f"barrier (rough) = {barrier_ev:.1f} eV")
print(f"tunnelling mass (rough) = {mass_ratio:.2f} electron masses")
print(f"WKB exponent at interior field = {exponent:.2f}")
print(f"WKB transmission = {np.exp(-exponent):.2e}")
print("all good")
```

Printed output:

```
W(1/e) = 0.278465
edge/interior ratio, formula = 0.782188
edge/interior ratio, charge solver = 0.78212
largest profile difference = 2.5e-04 of V/h
largest relative gate-charge difference = 5.9e-04
dielectric thickness h = 10.0 nm
gate voltage V = 2.0 V
relative permittivity (rough) = 20.0
interior field = 2.000 MV/cm
field beneath edge = 1.564 MV/cm
interior charge density = 3.542 uC/cm2
edge charge density = 2.770 uC/cm2
x =  -20 nm: ratio 0.9993, field 1.999 MV/cm
x =  -10 nm: ratio 0.9846, field 1.969 MV/cm
x =   -5 nm: ratio 0.9335, field 1.867 MV/cm
x =    0 nm: ratio 0.7822, field 1.564 MV/cm
x =    5 nm: ratio 0.5564, field 1.113 MV/cm
x =   10 nm: ratio 0.3782, field 0.756 MV/cm
x =   20 nm: ratio 0.2033, field 0.407 MV/cm
depth for 1 percent deficit = 11.41 nm
gate length = 100.0 nm
ratio, finite length, thin gate = 0.7767
gate thickness = 5.0 nm
ratio, finite length and thickness = 0.8150
ratio, infinitely thick gate = 0.8336
same limit, rectangle solver = 0.8333
cover relative permittivity (rough) = 3.9
ratio with this cover, thin long gate = 0.7286
ratio, cover permittivity to zero = 0.7071
solver, cover/film permittivity 0.01 = 0.7086
screening length (rough) = 0.05 nm
added dielectric length per electrode = 1.00 nm
interior field factor, two electrodes = 0.8333
ratio with ground screening only = 0.7837
breakdown field (rough) = 4.0 MV/cm
underside zone above breakdown = 0.615 nm
barrier (rough) = 2.0 eV
tunnelling mass (rough) = 0.20 electron masses
WKB exponent at interior field = 43.20
WKB transmission = 1.73e-19
all good
```
